**Hall density of a surface-depleted n-type film**

For net donor density $N$ (donors minus acceptors), thickness $t$ and surface band bending $V_s$, the Hall sheet density is $n_s=N(t-W)$ with $W=\sqrt{2\varepsilon(V_s-kT/q)/(qN)}$. Here $\varepsilon$ is the permittivity, $q$ the elementary charge and $kT$ the thermal energy. The program asserts that this count, and the closed formula that recovers $N$ from it, agree with finite-difference Poisson solutions. It also asserts the Hall count and mobility against a conductivity tensor built from the drift equations, and the error formulas against finite differences. For a 200 nm GaAs film with $10^{17}\ \mathrm{cm^{-3}}$ donors and 0.7 V bending, the output shows $W=98.0$ nm and 49 % of the carriers missing from the Hall count. A separate solution with a semi-insulating substrate raises the missing share to 54 % for the assumed acceptor and deep-donor densities, with electrons that spill into the substrate counted as conducting. An ignored Hall factor of 1.1 would make the reported doping 6 % too low.

## Verification by program

```python
# Result under test: a uniformly doped n-type film (net donor density N, thickness t)
# with surface band bending Vs has the Hall sheet density
#     ns = N*(t - W),   W = sqrt(2*eps*(Vs - kT/q)/(q*N)),
# and the doping follows from the reading as
#     N = ((b + sqrt(b^2 + 4*t*ns))/(2*t))^2,   b = sqrt(2*eps*(Vs - kT/q)/q).
# eps: permittivity, q: elementary charge, psi: potential relative to neutral film.
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, h_planck = const.e, const.k, const.h
T = 300.0
VT = kB * T / q
eps_r, mass_ratio = 12.9, 0.067          # rough GaAs values
eps = eps_r * const.epsilon_0
N0, t0, Vs0 = 1e23, 200e-9, 0.7
current, field_B, mu0 = 1e-4, 0.5, 0.45
nm, cm3, cm2 = 1e-9, 1e6, 1e4


def width(N, Vs=Vs0):
    return np.sqrt(2 * eps * (Vs - VT) / (q * N))


def doping_from_reading(ns, t=t0, Vs=Vs0):
    b = np.sqrt(2 * eps * (Vs - VT) / q)
    return ((b + np.sqrt(b**2 + 4 * t * ns)) / (2 * t))**2


def solve_poisson(x, psi_surface, net_charge, guess):
    """Newton solution of eps*psi'' = -q*net_charge, zero field at the far end."""
    c = q * (x[1] - x[0])**2 / eps
    psi = guess.copy()
    psi[0] = psi_surface
    for _ in range(500):
        rho, slope = net_charge(psi)
        res = np.zeros_like(psi)
        res[1:-1] = psi[2:] - 2 * psi[1:-1] + psi[:-2] + c * rho[1:-1]
        res[-1] = 2 * (psi[-2] - psi[-1]) + c * rho[-1]
        bands = np.ones((3, len(x)))
        bands[1] = -2 + c * slope
        bands[1, 0] = 1.0
        bands[0, 1] = 0.0
        bands[2, -2] = 2.0
        step = solve_banded((1, 1), bands, -res)
        psi += np.clip(step, -VT, VT)
        if np.max(np.abs(step)) < 1e-8:
            return psi
    raise RuntimeError("Poisson solver did not converge")


# Fermi-Dirac integrals (normalized) by the trapezoid rule in y = sqrt(energy/kT)
y = np.linspace(0, 9, 601)


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * trapezoid(y**2 / (1 + np.exp(y**2 - eta)), y)


def fermi_three_half(eta):
    return 8 / (3 * np.sqrt(np.pi)) * trapezoid(y**4 / (1 + np.exp(y**2 - eta)), y)


Nc = 2 * (2 * np.pi * mass_ratio * const.m_e * kB * T / h_planck**2)**1.5
eta_table = np.linspace(-40, 10, 1001)
log_fermi = CubicSpline(eta_table, np.log([fermi_half(e) for e in eta_table]))
log_fermi_slope = log_fermi.derivative()


def film_profile(N, t=t0, Vs=Vs0, cells=2000, degenerate=False):
    x = np.linspace(0, t, cells + 1)
    eta0 = brentq(lambda e: Nc * fermi_half(e) - N, -15, 8)

    def electrons(psi):
        if degenerate:
            eta = eta0 + psi / VT
            n = Nc * np.exp(log_fermi(eta))
            return n, n * log_fermi_slope(eta) / VT
        n = N * np.exp(psi / VT)
        return n, n / VT

    def net_charge(psi):
        n, dn = electrons(psi)
        return N - n, -dn

    guess = -Vs * np.clip(1 - x / width(N, Vs), 0, None)**2
    psi = solve_poisson(x, -Vs, net_charge, guess)
    return x, electrons(psi)[0]


# Forward result against the numerical carrier count
W = width(N0)
W_simple = np.sqrt(2 * eps * Vs0 / (q * N0))
ns = N0 * (t0 - W)
NH = ns / t0
x, n = film_profile(N0)
ns_num = trapezoid(n, x)
x_coarse, n_coarse = film_profile(N0, cells=1000)
mesh_shift = trapezoid(n_coarse, x_coarse) / ns_num - 1
assert abs(ns_num / ns - 1) < 1e-3
assert abs(mesh_shift) < 1e-4
# the thermal term must improve on the plain depletion estimate
assert abs(ns_num - ns) < 0.1 * abs(ns_num - N0 * (t0 - W_simple))

# Inversion applied to numerically computed readings
for N_test in (5e22, 1e23, 3e23):
    xx, nn = film_profile(N_test)
    assert abs(doping_from_reading(trapezoid(nn, xx)) / N_test - 1) < 2e-3

# Degenerate statistics: kT/q is replaced by (kT/q)*F_3/2/F_1/2
eta0 = brentq(lambda e: Nc * fermi_half(e) - N0, -15, 8)
x_fd, n_fd = film_profile(N0, degenerate=True)
ns_fd = trapezoid(n_fd, x_fd)
V_pressure = VT * fermi_three_half(eta0) / fermi_half(eta0)
W_fd = np.sqrt(2 * eps * (Vs0 - V_pressure) / (q * N0))
assert abs(ns_fd / (N0 * (t0 - W_fd)) - 1) < 1e-3
N_from_fd = doping_from_reading(ns_fd)

# A film thinner than W is almost empty
t_thin = 80e-9
x_thin, n_thin = film_profile(N0, t=t_thin)
thin_fraction = trapezoid(n_thin, x_thin) / (N0 * t_thin)
assert t_thin < W and thin_fraction < 1e-3


# Hall measurement from the drift equations v = -mu*(E + v x B), slice by slice
def hall_measurement(x, n, mu, B):
    mats = np.empty((len(x), 2, 2))
    mats[:, 0, 0] = mats[:, 1, 1] = 1.0
    mats[:, 0, 1], mats[:, 1, 0] = mu * B, -mu * B
    velocity = -mu[:, None, None] * np.linalg.inv(mats)
    sigma = trapezoid(-q * n[:, None, None] * velocity, x, axis=0)
    rho = np.linalg.inv(sigma)
    sheet_density = -B / (q * rho[1, 0])
    mobility = -rho[1, 0] / (B * rho[0, 0])
    return sheet_density, mobility, rho[0, 0]


mu_flat = np.full_like(x, mu0)
count_flat, mu_hall, R_sheet = hall_measurement(x, n, mu_flat, field_B)
assert abs(count_flat / ns_num - 1) < 1e-9
assert abs(mu_hall / mu0 - 1) < 1e-9
mu_varied = mu0 * (1 - 0.3 * (1 - n / N0))
count_varied = hall_measurement(x, n, mu_varied, 0.01)[0]
weighted = trapezoid(n * mu_varied, x)**2 / trapezoid(n * mu_varied**2, x)
assert abs(count_varied / weighted - 1) < 1e-5
assert count_varied < ns_num

# Width taken once from the apparent density, then repeated
N_once = ns / (t0 - width(NH))
estimates = [NH]
for _ in range(12):
    estimates.append(ns / (t0 - width(estimates[-1])))
errors = np.array(estimates) - doping_from_reading(ns)
loop_slope = -W / (2 * (t0 - W))
assert abs(errors[-1] / errors[-2] - loop_slope) < 0.01
passes = int(np.argmax(np.abs(errors) < 0.01 * N0))
assert passes > 0

# Error propagation against finite differences of the inversion
d = 1e-4
gain_ns = (t0 - W) / (t0 - W / 2)
gain_V = W / (2 * (Vs0 - VT) * (t0 - W / 2))
gain_t = -1 / (t0 - W / 2)
fd_ns = (doping_from_reading(ns * (1 + d)) - doping_from_reading(ns * (1 - d))) / (2 * d * N0)
fd_V = (doping_from_reading(ns, Vs=Vs0 + d) - doping_from_reading(ns, Vs=Vs0 - d)) / (2 * d * N0)
dt = d * t0
fd_t = (doping_from_reading(ns, t=t0 + dt) - doping_from_reading(ns, t=t0 - dt)) / (2 * dt * N0)
for formula, numeric in ((gain_ns, fd_ns), (gain_V, fd_V), (gain_t, fd_t)):
    assert abs(numeric / formula - 1) < 1e-5

# Semi-insulating substrate: net shallow acceptors NA, deep donors ND_deep,
# potential step Vi between neutral film and deep substrate (rough values)
NA, ND_deep, Vi = 1e21, 1e22, 0.65
Wi = np.sqrt(2 * eps * Vi * NA / (q * N0 * (N0 + NA)))
x_stack = np.linspace(0, 2700e-9, 5401)
in_film = np.where(x_stack < t0, 1.0, 0.0)
in_film[np.argmin(np.abs(x_stack - t0))] = 0.5


def stack_charge(psi):
    n_el = N0 * np.exp(psi / VT)
    growth = (ND_deep / NA - 1) * np.exp((psi + Vi) / VT)
    ionized = ND_deep / (1 + growth)
    slope_ionized = -ND_deep * growth / (1 + growth)**2 / VT
    rho = in_film * N0 - n_el + (1 - in_film) * (ionized - NA)
    return rho, -n_el / VT + (1 - in_film) * slope_ionized


W_sub = N0 * Wi / NA
depth = np.clip((x_stack - t0) / W_sub, 0, 1)
guess = -Vs0 * np.clip(1 - x_stack / W, 0, None)**2 - Vi * (1 - (1 - depth)**2)
psi_stack = solve_poisson(x_stack, -Vs0, stack_charge, guess)
ns_stack = trapezoid(N0 * np.exp(psi_stack / VT), x_stack)
back_loss = (ns_num - ns_stack) / N0
# the simple width drops terms of several kT/q against Vi, hence the 20 percent
assert abs(back_loss / Wi - 1) < 0.2

# Other sizes
offset = -eta0 * VT
W_height = width(N0, Vs0 - offset)
surface_field = q * N0 * W / eps
debye = np.sqrt(eps * VT / (q * N0))
bohr = const.physical_constants["Bohr radius"][0] * eps_r / mass_ratio
mott = (0.26 / bohr)**3
hall_factor = 1.1

print(f"film thickness: {t0/nm:.0f} nm")
print(f"donor density: {N0/cm3:.2e} cm^-3")
print(f"surface band bending: {Vs0:.2f} V")
print(f"temperature: {T:.0f} K; kT/q: {VT*1e3:.2f} mV")
print(f"relative permittivity: {eps_r}; mass ratio: {mass_ratio}")
print(f"permittivity: {eps:.4e} F/m")
print(f"width without thermal term: {W_simple/nm:.2f} nm")
print(f"width W with thermal term: {W/nm:.2f} nm")
print(f"conducting thickness t-W: {(t0-W)/nm:.2f} nm")
print(f"Debye length: {debye/nm:.2f} nm")
print(f"donor sheet density N*t: {N0*t0/cm2:.3e} cm^-2")
print(f"missing sheet density N*W: {N0*W/cm2:.3e} cm^-2")
print(f"Hall sheet density ns: {ns/cm2:.4e} cm^-2")
print(f"missing fraction W/t: {100*W/t0:.1f} %")
print(f"apparent density ns/t: {NH/cm3:.3e} cm^-3")
print(f"current: {current*1e3:.1f} mA; magnetic field: {field_B} T")
print(f"Hall voltage: {current*field_B/(q*ns)*1e3:.2f} mV")
print(f"Hall voltage without depletion: {current*field_B/(q*N0*t0)*1e3:.2f} mV")
print(f"b: {np.sqrt(2*eps*(Vs0-VT)/q):.4e} m^-1/2")
print(f"corrected doping: {doping_from_reading(ns)/cm3:.4e} cm^-3")
print(f"numerical ns, Boltzmann: {ns_num/cm2:.4e} cm^-2")
print(f"mesh shift of ns, 0.2 relative to 0.1 nm: {100*mesh_shift:.1e} %")
print(f"numerical ns, Fermi-Dirac: {ns_fd/cm2:.4e} cm^-2")
print(f"doping from Fermi-Dirac reading: {N_from_fd/cm3:.4e} cm^-3")
print(f"width from apparent density: {width(NH)/nm:.1f} nm")
print(f"doping after one pass: {N_once/cm3:.3e} cm^-3")
print(f"doping after two passes: {estimates[2]/cm3:.3e} cm^-3")
print(f"slope of repeated passes: {loop_slope:.3f}")
print(f"passes to come within 1 %: {passes}")
print(f"assumed mobility: {mu0*1e4:.0f} cm2/Vs")
print(f"mobility from Hall and sheet R: {mu_hall*1e4:.0f} cm2/Vs")
print(f"sheet resistance: {R_sheet:.0f} ohm per square")
print(f"80 nm film, carriers left: {100*thin_fraction:.1e} %")
print(f"linear doping change per +1 % in ns: {gain_ns:.3f} %")
print(f"linear doping change per +0.1 V: {10*gain_V:.2f} %")
print(f"linear doping change per +5 nm in t: {100*gain_t*5*nm:.2f} %")
print(f"doping if bending is 0.6 V: {doping_from_reading(ns, Vs=0.6)/cm3:.3e} cm^-3")
print(f"doping if bending is 0.8 V: {doping_from_reading(ns, Vs=0.8)/cm3:.3e} cm^-3")
print(f"band edge above Fermi level, bulk, parabolic band: {offset*1e3:.1f} meV")
print(f"W if 0.7 eV is barrier height: {W_height/nm:.2f} nm")
print(f"missing fraction in that case: {100*W_height/t0:.1f} %")
print(f"assumed Hall factor: {hall_factor}")
print(f"doping reported if ignored: {doping_from_reading(ns/hall_factor)/cm3:.3e} cm^-3")
print(f"count change, 30 % mobility fall: {100*(count_varied/ns_num-1):.2f} %")
print(f"substrate net acceptors: {NA/cm3:.1e} cm^-3")
print(f"substrate deep donors: {ND_deep/cm3:.1e} cm^-3")
print(f"substrate potential step: {Vi:.2f} V")
print(f"back depletion, simple formula: {Wi/nm:.2f} nm")
print(f"net loss at back incl. electrons in substrate, full stack: {back_loss/nm:.2f} nm")
print(f"missing fraction, both sides: {100*(1-ns_stack/(N0*t0)):.1f} %")
print(f"doping reported if ignored: {doping_from_reading(ns_stack)/cm3:.3e} cm^-3")
print(f"surface field: {surface_field/1e8:.3f} MV/cm")
print(f"effective density of states: {Nc/cm3:.2e} cm^-3")
print(f"Mott density estimate: {mott/cm3:.2e} cm^-3")
print("tests ok")
```

It prints:

```
film thickness: 200 nm
donor density: 1.00e+17 cm^-3
surface band bending: 0.70 V
temperature: 300 K; kT/q: 25.85 mV
relative permittivity: 12.9; mass ratio: 0.067
permittivity: 1.1422e-10 F/m
width without thermal term: 99.90 nm
width W with thermal term: 98.04 nm
conducting thickness t-W: 101.96 nm
Debye length: 13.58 nm
donor sheet density N*t: 2.000e+12 cm^-2
missing sheet density N*W: 9.804e+11 cm^-2
Hall sheet density ns: 1.0196e+12 cm^-2
missing fraction W/t: 49.0 %
apparent density ns/t: 5.098e+16 cm^-3
current: 0.1 mA; magnetic field: 0.5 T
Hall voltage: 30.61 mV
Hall voltage without depletion: 15.60 mV
b: 3.1003e+04 m^-1/2
corrected doping: 1.0000e+17 cm^-3
numerical ns, Boltzmann: 1.0196e+12 cm^-2
mesh shift of ns, 0.2 relative to 0.1 nm: -1.3e-05 %
numerical ns, Fermi-Dirac: 1.0204e+12 cm^-2
doping from Fermi-Dirac reading: 1.0005e+17 cm^-3
width from apparent density: 137.3 nm
doping after one pass: 1.626e+17 cm^-3
doping after two passes: 8.281e+16 cm^-3
slope of repeated passes: -0.481
passes to come within 1 %: 7
assumed mobility: 4500 cm2/Vs
mobility from Hall and sheet R: 4500 cm2/Vs
sheet resistance: 1360 ohm per square
80 nm film, carriers left: 1.3e-03 %
linear doping change per +1 % in ns: 0.675 %
linear doping change per +0.1 V: 4.82 %
linear doping change per +5 nm in t: -3.31 %
doping if bending is 0.6 V: 9.509e+16 cm^-3
doping if bending is 0.8 V: 1.047e+17 cm^-3
band edge above Fermi level, bulk, parabolic band: 35.9 meV
W if 0.7 eV is barrier height: 95.39 nm
missing fraction in that case: 47.7 %
assumed Hall factor: 1.1
doping reported if ignored: 9.383e+16 cm^-3
count change, 30 % mobility fall: -0.33 %
substrate net acceptors: 1.0e+15 cm^-3
substrate deep donors: 1.0e+16 cm^-3
substrate potential step: 0.65 V
back depletion, simple formula: 9.58 nm
net loss at back incl. electrons in substrate, full stack: 9.08 nm
missing fraction, both sides: 53.6 %
doping reported if ignored: 9.396e+16 cm^-3
surface field: 0.138 MV/cm
effective density of states: 4.35e+17 cm^-3
Mott density estimate: 1.66e+16 cm^-3
tests ok
```
